\section*{Axial strain of the core in a coherent core–shell nanowire}

\section*{Problem}

A long, straight semiconductor nanowire has a round core of radius $a=20$ nm, centred in a shell of outer radius $R=25$ nm. The free lattice of the shell is larger than the free lattice of the core by $f=1\,\%$ in every direction. The interface is coherent: no dislocations have formed. Core and shell have the same elastic stiffness and the same crystal orientation, and the outer surface and the ends are free of load.

\begin{enumerate}
\item[(a)] Treat core and shell as two rods joined along their length. Show that, far from the ends, the axial strain of the core is $0.36\,\%$.
\item[(b)] The two parts also press or pull on each other sideways. Show that this does not change the result of (a).
\item[(c)] For an isotropic material, find the transverse strain of the core and its stresses. Is the strain $0.36\,\%$ in every direction?
\item[(d)] Take a GaAs core with an In$_{0.14}$Ga$_{0.86}$As shell, grown along $[111]$. Estimate how far the effects left out of (a) move the answer.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Two rods of one length}

Let equal numbers of lattice planes have free lengths $l_c$ in the core and $l_s=(1+f)l_c$ in the shell. In the wire both have the same length $l$. Each elastic strain is measured from the material's own free lattice, with tension positive:
\begin{equation}
l=l_c(1+e_c)=l_s(1+e_s)
\quad\Rightarrow\quad
1+e_c=(1+f)(1+e_s).
\label{length}
\end{equation}
Multiplying out gives $e_c=f+e_s+fe_s$. The last term is a product of two small numbers and is dropped:
\begin{equation}
e_c-e_s=f .
\label{match}
\end{equation}

No external force pulls on the wire, so the axial forces in any cross-section add to zero. With a common Young modulus $E$ and areas $A_c$, $A_s$,
\begin{equation}
E A_c e_c+E A_s e_s=0 .
\label{force}
\end{equation}
The modulus cancels. Inserting $e_s=e_c-f$ gives $(A_c+A_s)e_c=A_s f$, or
\begin{equation}
e_c=\chi f,\qquad
\chi=\frac{A_s}{A_c+A_s}=\frac{\pi R^2-\pi a^2}{\pi R^2}=1-\frac{a^2}{R^2}.
\label{main}
\end{equation}
For the given radii,
\begin{equation}
\chi=1-\frac{400}{625}=0.36,\qquad
e_c=0.36\times1\,\%=0.36\,\% .
\end{equation}
The core is stretched, because the shell wants to be longer. The shell is compressed, with $e_s=0.36\,\%-1\,\%=-0.64\,\%$. If the free shell lattice were the smaller one, $f$ and both strains would change sign.

The shell takes up only $5/25=0.20$ of the radius but $0.36$ of the area, and force is shared by area. For a thin shell of thickness $t=R-a\ll R$,
\begin{equation}
\chi=1-\Bigl(1-\frac tR\Bigr)^2=\frac{2t}{R}-\frac{t^2}{R^2}\approx\frac{2t}{R},
\end{equation}
so the core strain vanishes in proportion to $t$. Here the linear term alone would give $0.40$ in place of $0.36$. In the opposite limit, $R\gg a$, $\chi\to1$ and the core takes up the whole mismatch along the axis (not across it, as (c) shows).

\subsection*{(b) Why the sideways forces do not matter}

Let $z$ run along the wire. Far from the ends the stress $\sigma_{ij}$ does not depend on $z$, so equilibrium reads $\sum_{k=x,y}\partial_k\sigma_{ik}=0$ for $i=x,y,z$. For $j=x$ or $y$ the product rule then gives
\begin{equation}
\sum_{k=x,y}\partial_k(x_j\sigma_{ik})
=\sigma_{ij}+x_j\sum_{k=x,y}\partial_k\sigma_{ik}
=\sigma_{ij}.
\end{equation}
Integrate over the cross-section and use the divergence theorem, with $n_k$ the outward normal and $ds$ an element of the outer boundary:
\begin{equation}
\int\sigma_{ij}\,dA=\oint x_j\sum_{k=x,y}\sigma_{ik}n_k\,ds=0 .
\end{equation}
The boundary integral vanishes because the outer surface carries no load. The interface adds nothing, since the force per area is equal and opposite on its two sides. This covers every stress component with at least one transverse index. The remaining one, $\sigma_{zz}$, also has zero mean because there is no net axial force.

Elastic strain is a linear function of stress. If that function is the same everywhere, zero mean stress implies zero mean elastic strain. Now measure the total strain from the free core lattice. It is the elastic strain plus a misfit strain, which is $0$ in the core and $f$ in the shell. Its axial component therefore has the mean
\begin{equation}
\langle\varepsilon_{zz}\rangle
=0+\frac{A_c\cdot0+A_s f}{A_c+A_s}=\chi f .
\end{equation}
In a straight wire all parts of the section share one length, so $\varepsilon_{zz}$ is uniform and equals its mean. In the core the misfit strain is zero, hence $e_c=\chi f$, as in (a).

The argument uses neither isotropy nor a round section. Within linear elasticity it holds for a cubic crystal and for a hexagonal wire, provided that the stiffness is uniform, the area fractions are the same and the symmetry of the section prevents bending.

\subsection*{(c) Transverse strain and stress in the core}

Let $u(r)$ be the radial displacement measured from the free core lattice, $e=\chi f$ the uniform axial strain, and $m$ the misfit strain ($0$ in the core, $f$ in the shell). With Lam\'e constants $\lambda$ and $\mu$,
\begin{align}
\sigma_r&=\lambda\Bigl(u'+\frac ur+e-3m\Bigr)+2\mu(u'-m),\\
\sigma_\theta&=\lambda\Bigl(u'+\frac ur+e-3m\Bigr)+2\mu\Bigl(\frac ur-m\Bigr).
\end{align}
Radial equilibrium is $\sigma_r'+(\sigma_r-\sigma_\theta)/r=0$. Within each part $m$ is constant, and this becomes
\begin{equation}
(\lambda+2\mu)\Bigl(u''+\frac{u'}{r}-\frac{u}{r^2}\Bigr)=0,
\end{equation}
whose solutions are $r$ and $1/r$. The core contains $r=0$, so there $u=Ar$. In the shell $u=Br+C/r$. The radial stresses are
\begin{align}
\text{core:}\quad\sigma_r&=2(\lambda+\mu)A+\lambda e,\\
\text{shell:}\quad\sigma_r&=2(\lambda+\mu)B+\lambda e-\frac{2\mu C}{r^2}-(3\lambda+2\mu)f .
\label{shellstress}
\end{align}
Continuity of $u$ at $r=a$ gives $B-A=-C/a^2$. Continuity of $\sigma_r$ there gives
\begin{equation}
2(\lambda+\mu)(B-A)-\frac{2\mu C}{a^2}=(3\lambda+2\mu)f
\quad\Rightarrow\quad
-\frac{2(\lambda+2\mu)C}{a^2}=(3\lambda+2\mu)f .
\end{equation}
With Poisson's ratio $\nu$, $\lambda=2\mu\nu/(1-2\nu)$, so that $3\lambda+2\mu=2\mu(1+\nu)/(1-2\nu)$ and $\lambda+2\mu=2\mu(1-\nu)/(1-2\nu)$. Hence
\begin{equation}
\frac{C}{a^2}=-\frac{f(1+\nu)}{2(1-\nu)} .
\end{equation}
The outer surface is free, $\sigma_r(R)=0$. Subtracting this zero from the shell stress at $r=a$ removes all constant terms of (\ref{shellstress}). The result is also the uniform radial stress $s$ of the core:
\begin{equation}
s=\sigma_r(a)-\sigma_r(R)
=-2\mu C\Bigl(\frac1{a^2}-\frac1{R^2}\Bigr)
=-2\mu\chi\frac{C}{a^2}
=\frac{E\chi f}{2(1-\nu)},
\end{equation}
where $E=2\mu(1+\nu)$ was used. In the core $u'=u/r$, so $\sigma_\theta=s$ as well. Hooke's law along the axis, $Ee=\sigma_z-2\nu s$, then gives
\begin{equation}
\sigma_z=E\chi f+2\nu s
=E\chi f\Bigl(1+\frac{\nu}{1-\nu}\Bigr)
=\frac{E\chi f}{1-\nu}=2s .
\end{equation}
Across the axis, $Ee_r=s-\nu(s+\sigma_z)=s(1-3\nu)$, so
\begin{equation}
e_r=\chi f\,\frac{1-3\nu}{2(1-\nu)} .
\end{equation}

For numbers, take rough cubic elastic constants of GaAs, $c_{11}=119$, $c_{12}=54$ and $c_{44}=60$ GPa. An isotropic average uses the bulk modulus $(c_{11}+2c_{12})/3$ and the shear modulus $G=(c_{11}-c_{12}+3c_{44})/5$. It gives $E=120.9$ GPa and $\nu=0.234$. Then
\begin{align}
e_r&=0.36\,\%\times\frac{1-0.702}{2\times0.766}\approx0.07\,\%,\\
\sigma_z&=\frac{120.9\ \text{GPa}\times0.0036}{0.766}\approx0.57\ \text{GPa},
\qquad s\approx0.28\ \text{GPa}.
\end{align}
These stresses belong to the isotropic average. A GaAs wire along $[111]$ is stiffer along its axis, so its axial stress is somewhat higher, about $0.61$ GPa.

The answer to the question is no: $0.36\,\%$ is the axial strain, and for this $\nu$ the transverse strain is about five times smaller (the ratio $2(1-\nu)/(1-3\nu)$ is sensitive to $\nu$ and is already six at $\nu=0.25$). The shell pulls the core outwards, but the axial stretch makes the core contract sideways, and the two partly cancel: about $0.15\,\%$ outwards against $\nu\times0.36\,\%\approx0.08\,\%$ inwards. At $\nu=1/3$ they would cancel completely in this model. The rod picture gives the right axial strain but too small an axial stress, $E\chi f=0.44$ GPa, because it leaves out the sideways pull.

\subsection*{(d) A GaAs core with an InGaAs shell}

With rough lattice constants of $0.565$ nm for GaAs and $0.606$ nm for InAs, linear interpolation gives a mismatch of $0.14\times0.041/0.565=1.02\,\%$, close to the round value used here (the last digit comes from rounding; $0.56533$ and $0.60583$ nm give $1.00\,\%$). Such wires have hexagonal sections. By (b) this leaves the axial strain unchanged if core and shell are similar hexagons with size ratio $20/25$.

\paragraph{Softer shell.} With different moduli, (\ref{force}) becomes $E_cA_ce_c+E_sA_s(e_c-f)=0$, so
\begin{equation}
e_c=f\,\frac{E_s\chi}{E_c(1-\chi)+E_s\chi}.
\end{equation}
A pull $\sigma$ along $[111]$ has all nine stress components equal to $\sigma/3$ in the cubic axes. The normal strains are $\sigma/[3(c_{11}+2c_{12})]$ and the tensor shear strains are $\sigma/(6c_{44})$. The strain along $[111]$ is one third of the sum of all nine strain components, so
\begin{equation}
\frac1{E_{111}}=\frac13\Bigl(\frac1{c_{11}+2c_{12}}+\frac1{c_{44}}\Bigr).
\end{equation}
This gives $142.4$ GPa for the core. Interpolating towards rough InAs constants ($83$, $45$ and $40$ GPa) gives $136.1$ GPa for the shell. The core strain falls to $0.35\,\%$. With unequal stiffness the argument of (b) no longer applies and the rod formula is only an estimate: it gives $0.3497\,\%$ here, and a full elastic solution gives $0.3505\,\%$. Equal Young moduli alone do not secure (\ref{main}): with $\nu=0.2$ in the core and $0.35$ in the shell the core strain would be $0.41\,\%$.

\paragraph{The dropped product.} Other second-order effects, such as nonlinear elasticity, are not estimated here. Keeping (\ref{length}) whole, with $e_s=-e_c(1-\chi)/\chi$ from (\ref{force}), gives
\begin{equation}
e_c=\frac{\chi f}{1+f(1-\chi)}=\frac{0.36\,\%}{1.0064}=0.358\,\% .
\end{equation}

\paragraph{Surface stress.} Let the surface carry a tension $\tau$, taken as a rough $1$ N/m. A cut across the wire balances $2\pi R\tau$ against $\pi R^2\sigma_z$, so the mean axial stress is $-2\tau/R$. A lengthwise cut through the axis balances $2\tau$ against $2R\sigma_t$, so the mean transverse stress is $-\tau/R$. Together these are an equal stress $-\tau/R$ in all directions plus an extra axial $-\tau/R$. Since $\tau/R=0.04$ GPa,
\begin{equation}
\Delta e=-\frac{\tau}{R}\Bigl(\frac1{c_{11}+2c_{12}}+\frac1{E_{111}}\Bigr)
=-0.04\Bigl(\frac1{227}+\frac1{142.4}\Bigr)\approx-0.046\,\% .
\end{equation}
This is about $13\,\%$ of the core strain. A negative $\tau$ would stretch the core instead.

\paragraph{Temperature.} If the thermal expansion coefficients of InAs and GaAs differ by roughly $1.5\times10^{-6}$ K$^{-1}$, cooling by $400$ K changes the mismatch by $0.14\times1.5\times10^{-6}\times400\approx0.008\,\%$. The core strain changes by $0.36$ of this, $0.003\,\%$.

\paragraph{Core off centre.} Let the core axis lie at $x=d$, with $x$ measured from the wire axis, and let the axial strain be $e+\kappa x$. In the rod picture the bending moment must vanish. The moment of a uniform strain about the wire axis is zero, so the core acts as a region whose misfit is lower by $f$:
\begin{equation}
\kappa\,\frac{\pi R^4}{4}=-f\,\pi a^2d
\quad\Rightarrow\quad
\kappa=-\frac{4fa^2d}{R^4}.
\end{equation}
For $d=1$ nm the bending radius $1/|\kappa|$ is $24$ $\mu$m. At the core edge $x=a+d=21$ nm the strain is lower by $0.086\,\%$, nearly a quarter of $0.36\,\%$.

\paragraph{Dislocations.} Coherence can fail once dislocations pay for themselves, though barriers to forming them may preserve it beyond that point. For a flat film of thickness $h$ on a thick substrate, the misfit stress is $2G(1+\nu)f/(1-\nu)$. A dislocation with Burgers vector $b$, of which the part $b\cos\alpha$ relieves misfit, releases per unit length the energy on the left below. The right side is the usual estimate of its line energy, for an angle of $60^\circ$ between $b$ and the line:
\begin{equation}
\frac{2G(1+\nu)}{1-\nu}\,f\,h\,b\cos\alpha
=\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)}\Bigl(\ln\frac hb+1\Bigr).
\end{equation}
Take $b=0.565/\sqrt2=0.400$ nm. For a $(001)$ film $\cos\alpha=1/2$, and numerical solution gives $h\approx10$ nm. The side facets of a $[111]$ wire are less favourable: $\cos\alpha=1/\sqrt2$ on $\{110\}$ gives $h\approx6.5$ nm, and $\cos\alpha=\sqrt{2/3}$ on $\{112\}$ gives $h\approx5.3$ nm. A pure edge dislocation ($\cos\alpha=1$, with the factor $1-\nu/4$ replaced by $1$) gives $4.4$ nm. On a thick substrate a $5$ nm film would thus be at the threshold. The shell of the wire is less stressed, because the core yields: for the isotropic round wire, force balance gives an axial stress of $-0.57\times0.64/0.36\approx-1.0$ GPa, and its mean hoop stress is about $-1.1$ GPa, against $-1.6$ GPa in the flat film. With these stresses the energy released at $5$ nm is about $0.6$ to $0.8$ of the line energy for the dislocations listed above. In the cubic $[111]$ wire the axial shell stress is nearer $-1.1$ GPa, and in a hexagonal shell the hoop stress falls from about $-1.1$ GPa at mid-facet to $-0.7$ GPa at the corners. A loop round the core also cuts a wider strip, $(R^2-a^2)/2a=5.6$ nm per unit length of line. For a Frank loop ($b=0.565/\sqrt3=0.326$ nm along $[111]$) with a rough stacking-fault energy of $0.03$ to $0.05$ J/m$^2$ the ratio is $0.8$ to $0.9$. A coherent interface is therefore plausible, but the margin is small. This is no proof, because the line energy is that of a flat film.

\paragraph{Reading the result.} For these rough inputs the softer shell, the dropped product and cooling each move the core strain by about $0.01\,\%$ or less. Surface stress matters more, by some $0.05\,\%$. A core off centre by $1$ nm shifts the strain at the core edge by up to $0.09\,\%$, but the average over the core by only $\kappa d=-0.004\,\%$. Both grow with the offset, to $0.18\,\%$ and $0.016\,\%$ in size at $d=2$ nm. For a wire of this size and composition, $0.36\,\%$ is therefore best read as ``between $0.3$ and $0.4\,\%$'' on average over the core, if the shell is coherent and even and the surface stress is no larger in size than about $1$ N/m. The value does not apply within about two outer radii of the ends, where the free end face warps and the core relaxes: for the isotropic average the mean core strain is about $0.11\,\%$ at $5$ nm from the end, $0.30\,\%$ at $25$ nm and $0.35\,\%$ at $40$ nm.

Numerical values quoted here were computed with a short program.
